# Ostwald ripening of compact interstitial clusters and of elongated {311} defects, part 2

Excess silicon interstitials left by ion implantation collect in clusters and are exchanged by diffusion during annealing. Large compact clusters grow at the expense of small ones. The question now is whether elongated {311} defects do the same. Units are nm, s and eV unless stated.

\(D\) is the interstitial diffusivity, \(\bar C\) the dissolved concentration far from the clusters, and \(C_\infty\) its value in equilibrium with an infinitely large compact cluster. \(\Omega\) is the volume per clustered interstitial, \(\gamma\) the interface free energy per area, \(\ell=2\gamma\Omega/(kT)\) the capillary length, and \(A=DC_\infty\Omega\ell\). A cluster has free energy \(E\) and holds \(n\) interstitials; \(\mu=dE/dn\) is the cost of adding one. A compact cluster has radius \(r\). Means are \(\bar r\) and \(\bar n\), and \(z=r/\bar r\).

Lemma 1 equates \(\mu\) to the chemical potential of a dissolved interstitial, a constant plus \(kT\ln C\). For compact clusters this gives

\[
C(r)=C_\infty e^{\ell/r}\simeq C_\infty\left(1+\frac{\ell}{r}\right).
\]

By Theorem 1, a compact population in its scaling form, without sinks, obeys

\[
\bar r^3(t)=\bar r^3(0)+\frac49At,
\qquad
\frac{d\bar n}{dt}=\frac{16\pi}{27}\langle z^3\rangle DC_\infty\ell,
\]

with \(\langle z^3\rangle=1.130\). Its size distribution (Lemma 5) is zero above \(z=3/2\) and below that is

\[
g(z)=\frac{4z^2}9\left(\frac3{3+z}\right)^{7/3}
\left(\frac3{3-2z}\right)^{11/3}
\exp\left(-\frac{2z}{3-2z}\right).
\]

Simulated late slopes of \(\bar r^3\) were \(0.443A\) from this distribution, \(0.455A\) from a Gaussian, and \(0.348A\) from a uniform distribution with a step edge, for which \(25/72\simeq0.347\) is predicted.

The numerical case has \(T=1100\) K, \(kT=0.09479\) eV, \(D=10^7\) nm²/s, \(C_\infty=10^{-8}\) nm⁻³, \(\Omega=0.02\) nm³, \(\gamma=0.1\) J/m², \(\ell=0.263\) nm and a clustered concentration of 0.01 nm⁻³. Starting in scaling form, \(\bar r\) rises from 2 to 3.16 nm in \(10^5\) s, and \(\bar n\) from 1893 to about 7430, doubling in \(3.42\times10^4\) s. With the full exponential \(C(r)\), a simulation ends at 7960 to 7980.

### Lemma 6: the cost of lengthening a strip

A {311} defect is a flat, elongated aggregate of interstitials. Model it as a strip of width \(w\) and length \(L\), with \(\sigma\) interstitials per area and an edge free energy \(\Gamma\) per length. Let \(e_\infty\) now be the free energy per interstitial in an infinitely wide and long strip. With \(n=\sigma wL\),

\[
E=ne_\infty+2\Gamma(L+w).
\]

If growth changes \(L\) but not \(w\), then \(dL/dn=1/(\sigma w)\), and

\[
\mu=\left(\frac{\partial E}{\partial n}\right)_w
=e_\infty+\frac{2\Gamma}{\sigma w}.
\]

The length does not appear. The two short edges cost \(2\Gamma w\) once, whatever the length. The two long edges grow in proportion to the number of interstitials, so they add a constant to the cost of each one. \(\square\)

Flatness alone does not produce this result. If the shape were preserved, with \(w=\alpha L\), then \(n=\sigma\alpha L^2\), and the edge energy \(2\Gamma(1+\alpha)L\) would give

\[
\frac{dE}{dn}-e_\infty=\frac{2\Gamma(1+\alpha)}{2\sigma\alpha L}
=\frac{\Gamma(1+\alpha)}{\sigma\alpha L},
\]

which falls as the aggregate grows. The decisive property is growth in one direction at fixed width. Counting broken bonds on a square lattice confirms the distinction: lengthening a strip costs the same per site at every tested length, whereas enlarging a square costs less per site as it becomes larger.

### Theorem 2: strips of equal width do not ripen by capillarity

**Statement.** Let strips of equal width and structure exchange interstitials by steady diffusion. Assume that the total number in the strips is conserved, that the strips are far apart, and that the elastic interaction between the two ends of a strip is negligible. Treat \(n\) as continuous, so that the change of a strip's exchange rate on adding one interstitial is neglected; this correction is discussed below. Then the average exchange makes no strip grow or shrink, whatever the distribution of lengths.

**Proof.** By Lemma 6 all strips are in equilibrium with one concentration \(C_w\). The steady flow into strip \(i\) is

\[
\frac{dn_i}{dt}=4\pi D\mathcal C_i(\bar C-C_w),
\]

where \(\mathcal C_i>0\) is a length that depends on the shape of its absorbing region. For a sphere, \(\mathcal C=r\). Conservation requires

\[
0=\sum_i\frac{dn_i}{dt}=4\pi D(\bar C-C_w)\sum_i\mathcal C_i .
\]

The sum of the \(\mathcal C_i\) is positive, so \(\bar C=C_w\). Each \(dn_i/dt\) is then zero. \(\square\)

This is the difference from compact clusters. A longer strip may absorb faster than a short one, but it also emits faster in the same proportion. Unequal rates do not cause ripening unless the equilibrium concentrations are unequal too.

The difference also shows in transient enhanced diffusion. For a dopant that moves with interstitials, the enhancement follows the dissolved concentration \(\bar C\). In the linear approximation, the compact population has \(\bar C/C_\infty=1+\ell/\bar r\), which falls from 1.13 to 1.08 in the numerical case. Its excess over one decays as \(t^{-1/3}\) at late times. Under the assumptions of Theorem 2, strips of equal width hold \(\bar C\) at \(C_w\), whatever their lengths.

### Unequal widths restore a driving force

Equating the chemical potentials as in Lemma 1 gives \(C_w\propto\exp[2\Gamma/(\sigma wkT)]\). Narrow strips are thus in equilibrium with a higher concentration than wide ones. In a mixture \(\bar C\) settles between the extremes, and wide strips grow at the expense of narrow ones.

For \(\Gamma=0.5\) eV/nm and \(\sigma=5\) nm⁻², the edge term is \(2(0.5)/(5\times3)=0.0667\) eV at a width of 3 nm and 0.0500 eV at 4 nm. The ratio of the equilibrium concentrations is

\[
\exp\left(\frac{0.0667-0.0500}{0.0948}\right)=1.19 .
\]

A width difference of 1 nm therefore matters in this model. Theorem 2 does not say that {311} defects cannot ripen. It says that their length gives them no capillary reason to do so.

### Random exchange at the ends

Even when average gain and loss balance, single interstitials arrive and leave at random. Some strips vanish by chance, and the survivors then hold more interstitials on average.

Suppose that a strip exchanges interstitials at its ends, gaining one at rate \(k\) and losing one at the same rate. Let \(p_n(t)\) be the probability that it holds \(n\), with a strip that reaches \(n=0\) removed. For \(n\ge1\), with \(p_0=0\),

\[
\frac{dp_n}{dt}=k(p_{n+1}+p_{n-1}-2p_n).
\]

Multiply by \(n\) and sum. A state \(m\) contributes \(k[(m-1)+(m+1)-2m]p_m=0\), so the total number is conserved on average. If all strips start with \(n_0\), the mean among survivors is \(\bar n=n_0/S\), where \(S\) is the surviving fraction.

For \(n_0\gg1\), treat \(n\) as continuous. The equation becomes \(\partial p/\partial t=k\,\partial^2p/\partial n^2\) with \(p=0\) at \(n=0\). The solution is a Gaussian centred at \(n_0\) minus its image at \(-n_0\):

\[
p=\frac{e^{-(n-n_0)^2/(4kt)}-e^{-(n+n_0)^2/(4kt)}}{\sqrt{4\pi kt}} .
\]

With \(x=n_0/(2\sqrt{kt})\), the two terms integrate over \(n>0\) to \((1+\operatorname{erf}x)/2\) and \((1-\operatorname{erf}x)/2\). Their difference is \(S=\operatorname{erf}x\), so

\[
\bar n=\frac{n_0}{\operatorname{erf}\left[n_0/(2\sqrt{kt})\right]}
\to\sqrt{\pi kt}.
\]

The limit uses \(\operatorname{erf}x\simeq2x/\sqrt\pi\) for small \(x\), that is, for \(kt\gg n_0^2\). The late growth follows \(t^{1/2}\), not \(t\).

### Random exchange along the whole length

If interstitials are captured and emitted along the whole strip, the rates rise with its length. To find them, treat the strip as a line sink of length \(L\) and effective radius \(b\). A flow \(Q\), spread evenly along the line, lowers the concentration beside its midpoint by

\[
\frac{Q}{4\pi DL}\int_{-L/2}^{L/2}\frac{dx}{\sqrt{x^2+b^2}}
\simeq\frac{Q}{4\pi DL}\,2\ln\frac Lb .
\]

By the definition of \(\mathcal C\), this drop equals \(Q/(4\pi D\mathcal C)\), and hence \(\mathcal C\simeq L/[2\ln(L/b)]\). For the length used below, the integral for the capacity of an elongated spheroid agrees with this formula to within 1%. A flat rectangle of the length and width used below has a capacity nearly 9% larger, because its ends are not tapered.

For a flat strip, \(b=w/4\). The map \(X=(w/4)(\zeta+1/\zeta)\) carries the unit circle \(|\zeta|=1\) onto a segment of width \(w\), and far away \(X\simeq(w/4)\zeta\). The distant field is thus that of a cylinder of radius \(w/4\).

Since \(L\propto n\), the rate of gain is \(\beta n\), apart from the slowly varying logarithm, which is held fixed here. As a simple model, let the rate of loss at each size be \(\beta n\) too. The strip then behaves as \(n\) independent members, each of which is doubled or removed at rate \(\beta\). Let \(Q_1(t)\) be the probability that the line started by one member has died out. In the first short interval \(dt\) it is removed with probability \(\beta dt\), or doubled with the same probability, after which both lines must die out. Therefore

\[
\frac{dQ_1}{dt}=\beta(1+Q_1^2-2Q_1)=\beta(1-Q_1)^2,
\qquad Q_1(0)=0 .
\]

Integration gives \(1/(1-Q_1)=1+\beta t\), or \(Q_1=\beta t/(1+\beta t)\). All \(n_0\) lines die out with probability \(Q_1^{n_0}\). Gain and loss balance on average, so

\[
\bar n=\frac{n_0}{1-\left[\beta t/(1+\beta t)\right]^{n_0}}
\to\beta t
\qquad(\beta t\gg n_0).
\]

With equal rates and a fixed logarithm, this growth is again linear in time. Two corrections matter. First, the logarithm rises as the strips lengthen. It varies most while they are short, so the growth can be well below linear at moderate lengths.

Second, detailed balance at \(\bar C=C_w\) makes the loss at \(n+1\), not at \(n\), equal to the gain at \(n\). The loss at \(n\) is then \(\beta(n-1)\), and each strip would gain \(\beta\) interstitials per time on average. Conservation lowers \(\bar C\) slightly to offset this in the total, which leaves the mean drift \(\beta(1-n/\bar n)\). This drift, which Theorem 2 neglects by treating \(n\) as continuous, lengthens short strips and shortens long ones, opposite to ripening. Its time scale is \(\bar n/\beta\), about \(2.7\times10^5\) s for the numbers used below, so a strip of 200 interstitials would grow on average to about 720 in \(10^5\) s. Moreover, the loss \(\beta(n-1)\) is zero at \(n=1\), so with these rates no strip vanishes and the mean size stays fixed. Whether strips vanish then depends on the exchange of the shortest ones, whose capacity is no longer proportional to their length. The result \(\bar n\to\beta t\) therefore belongs to the simple model with equal rates.

Whenever strips vanish by chance and the total is conserved, the mean size of the survivors rises without a capillary driving force, so a rise of \(\bar n\) does not by itself prove capillary ripening. The coefficients have different origins: \(\beta\) comes from random exchange at equilibrium, whereas the compact law is proportional to \(\ell\) and hence to the interface energy.

### Strips in numbers

Take strips with \(w=4\) nm and the same initial mean number, 1893, now with every strip alike. With \(\sigma=5\) nm⁻², their length is \(1893/(5\times4)\) nm \(=94.6\) nm. To compare like with like, choose \(DC_w=0.1\) nm⁻¹s⁻¹, equal to \(DC_\infty\) in the compact case. The strips are treated as isolated, which requires a clustered concentration well below the 0.01 nm⁻³ used for the compact clusters. At that value their mean spacing would be only 57 nm, less than their length.

For exchange at the ends, give each end a capture radius \(a=1\) nm. The ends are far apart compared with \(a\), so their rates add:

\[
k=2(4\pi aDC_w)=8\pi(1)(0.1)\ \text{s}^{-1}=2.51\ \text{s}^{-1}.
\]

After \(10^5\) s, \(n_0/(2\sqrt{kt})=1.89\), and the mean among survivors is 1907, a rise of 0.8%. It is this small because no strip starts short. A population that already contains short strips loses some of them sooner, and its mean rises more: with the size distribution of the compact population, the rise is about 13%. For identical strips, doubling takes \(1.57\times10^6\) s, about 46 times as long as in the compact population; for the broad distribution the factor is about 40.

For exchange along the whole length, \(b=1\) nm and

\[
\beta n_0=4\pi\,\frac{94.63/2}{\ln94.63}\,(0.1)\ \text{s}^{-1}=13.1\ \text{s}^{-1},
\]

so \(\beta=6.90\times10^{-3}\) s⁻¹. After \(10^5\) s the model with equal rates gives a mean of about 2020, a rise of 7%. This is only a rough estimate, because extinction depends on how the shortest strips exchange interstitials. A strip near extinction is short, so its logarithm is smaller and it exchanges more interstitials per length. If the capacity follows the changing length, the rise with equal rates is two to three times as large, 15 to 18% depending on the shape assumed for short strips. Detailed balance, in contrast, makes extinction rarer and reduces the rise.

Over the same time the compact population grows by a factor of 3.9. Random exchange acts on compact clusters too. Its spread, estimated as \(\sqrt{8\pi\bar rDC_\infty t}\) with the final radius, is 12% of the final mean number, so the capillary drift dominates there. The numerical output lists the values used in these comparisons.

### Where the comparison stops

A nearby surface that absorbs interstitials lowers \(\bar C\) below \(C_w\). Every strip of that width then loses interstitials, and Theorem 2 no longer applies. The mean size of the survivors need not fall even so. Suppose that all strips lose at the same steady rate through their ends, that their sizes are distributed exponentially, and that random exchange can be neglected. The survivors then keep the same exponential distribution and the same mean, while their number decreases.

Elastic interaction between the ends can make \(\mu\) depend on length, most strongly for short strips. Growth in width changes \(\mu\) through \(2\Gamma/(\sigma w)\), and a transformation into another kind of defect changes the energy function itself. Each of these effects can drive coarsening in a real {311} population. None of them turns the length of a fixed-width strip into the radius of a compact cluster, and the law \(\bar r^3\propto t\), with its coefficient \(4/9\), cannot be carried over by that replacement.

## Computed values

```
Temperature: 1100 K; kT: 0.09479 eV
Interstitial diffusivity D: 1.000e+07 nm^2/s
Concentration C_inf: 1.000e-08 nm^-3
Volume per interstitial: 0.020 nm^3
Interface energy: 0.100 J/m^2
Clustered concentration: 0.010 nm^-3
Cluster volume fraction: 2.00e-04 (no unit)
C_inf / clustered concentration: 1.00e-06 (no unit)
Capillary length ell: 0.2634 nm
Ripening constant A: 5.2676e-04 nm^3/s
Rate of mean radius cubed: 2.3412e-04 nm^3/s
Third scaled moment: 1.12960 (no unit)
Simulated slope, scaling start: 0.4432 (units of A)
Simulated volume slope: 0.5011 (units of A)
Predicted volume slope: 0.5020 (units of A)
Simulated slope, Gaussian start: 0.4549 (units of A)
Simulated slope, sharp edge: 0.3477 (units of A)
Predicted slopes, smooth / sharp: 0.4444 / 0.3472 (A)
Run time: 1.0e+05 s
Compact mean radius, start / end: 2.000 / 3.155 nm
Compact mean size, start / end: 1892.7 / 7431.5 atoms
Compact growth rate: 0.05539 atoms/s
Compact doubling time: 3.417e+04 s
End size, full exponential: 7962.8 atoms
Full / linearized end size: 1.0715 (no unit)
ell/r at start / end: 0.1317 / 0.0835 (no unit)
Compact C/C_inf, start / end: 1.1317 / 1.0835
Compact random spread / end size: 0.1198 (no unit)
Strip width / length: 4.0 / 94.63 nm
Strip areal density: 5.0 atoms/nm^2
Strip edge energy: 0.50 eV/nm
End capture radius: 1.00 nm
Equivalent rod radius: 1.00 nm
End-only attachment rate: 2.5133 1/s
Full-length attachment rate: 13.0681 1/s
Full-length rate per atom beta: 6.9046e-03 1/s
Strip end size, end-only exchange: 1907.15 atoms
Strip end size, full-length exchange: 2023.42 atoms
Strip doubling time, end-only: 1.566e+06 s
Edge cost, width 3 nm: 0.06667 eV/atom
Edge cost, width 4 nm: 0.05000 eV/atom
Equilibrium C ratio, 3 nm / 4 nm: 1.1922 (no unit)
```
